# Fourth-power oxygen dependence of initial thermal-donor formation in silicon: a program that tests the result

```python
# Result under test: if O2, O3 and O4 clusters stay in quasi-equilibrium with
# free interstitial oxygen (concentration c), and O4 becomes a thermal donor by
# a first-order rearrangement (rate kappa), the donor formation rate is
#     J = kappa * K4 * c**4.
# Steady flux, growth by single O only: 1/J = 1/F2 + 1/F3 + 1/F4 + 1/F5, where F2, F3, F4 are the
# equilibrium forward fluxes forming O2, O3, O4 and F5 is the exit flux from O4.
# k = (k2,k3,k4): formation coefficients (cm^3/s); b = (b2,b3,b4): dissolution
# rates (1/s); k5: capture of a further O by O4 (cm^3/s), also giving a donor.
# K = (K2,K3,K4): equilibrium constants, N_n = K_n c^n. Lengths are in cm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import gammaln


def generator(c, k, b, kappa, k5, reverse=0.0):
    """Linear rate matrix for (source, N2, N3, N4, donors) at fixed c."""
    q = kappa + k5 * c
    m = np.zeros((5, 5))
    m[1, 0] = 1.0
    m[1, 1], m[1, 2] = -(b[0] + k[1] * c), b[1]
    m[2, 1], m[2, 2], m[2, 3] = k[1] * c, -(b[1] + k[2] * c), b[2]
    m[3, 2], m[3, 3], m[3, 4] = k[2] * c, -(b[2] + q), reverse
    m[4, 3], m[4, 4] = q, -reverse
    return m


def steady(c, k, b, kappa, k5):
    """Steady flux and cluster concentrations by direct linear solution."""
    m = generator(c, k, b, kappa, k5)
    n = np.linalg.solve(-m[1:4, 1:4], np.array([k[0] * c**2, 0.0, 0.0]))
    return (kappa + k5 * c) * n[2], n


def numerical_order(c, k, b, kappa, k5, h=1e-3):
    up = steady(c * np.exp(h), k, b, kappa, k5)[0]
    down = steady(c * np.exp(-h), k, b, kappa, k5)[0]
    return np.log(up / down) / (2 * h)


def step_fluxes(c, k, K, kappa, k5):
    return np.array([k[0] * c**2, k[1] * K[0] * c**3, k[2] * K[1] * c**4,
                     (kappa + k5 * c) * K[2] * c**4])


def order_formula(c, k, K, kappa, k5):
    F = step_fluxes(c, k, K, kappa, k5)
    J = 1 / np.sum(1 / F)
    return 4 - 2 * J / F[0] - J / F[1] + J / F[3] * k5 * c / (kappa + k5 * c)


# --- Test: mass-action law from an exact canonical sum on a finite lattice ---
def canonical_ratio(atoms, sites, weights):
    n2, n3, n4 = np.meshgrid(np.arange(atoms // 2 + 1), np.arange(atoms // 3 + 1),
                             np.arange(atoms // 4 + 1), indexing="ij")
    n1 = atoms - 2 * n2 - 3 * n3 - 4 * n4
    ok = n1 >= 0
    n1, n2, n3, n4 = n1[ok], n2[ok], n3[ok], n4[ok]
    log_w = (-gammaln(n1 + 1) - gammaln(n2 + 1) - gammaln(n3 + 1)
             - gammaln(n4 + 1) - gammaln(sites - n1 - n2 - n3 - n4 + 1)
             + n2 * np.log(weights[0]) + n3 * np.log(weights[1])
             + n4 * np.log(weights[2]))
    w = np.exp(log_w - log_w.max())
    w /= w.sum()
    mean1, mean4 = np.sum(w * n1), np.sum(w * n4)
    return mean4 / (sites * (mean1 / sites)**4 * weights[2])


boltzmann_weights = (250.0, 6e5, 2e9)
ratio_small = canonical_ratio(100, 5e5, boltzmann_weights)
ratio_large = canonical_ratio(200, 1e6, boltzmann_weights)
ratio_limit = 2 * ratio_large - ratio_small  # removes the 1/size correction
assert abs(ratio_limit - 1) < 0.01

# --- Test: capture coefficient from the diffusion resistance of a sphere ---
resistance = quad(lambda r: 1 / (4 * np.pi * r**2), 2.0, np.inf)[0]
assert abs(1 / resistance - 4 * np.pi * 2.0) < 1e-6

# --- Test: flux and order formulas against direct solution, random rates ---
rng = np.random.default_rng(4)
for _ in range(200):
    kr, br = 10**rng.uniform(-1.5, 1.5, 3), 10**rng.uniform(-1.5, 1.5, 3)
    kap_r, k5_r, c_r = 10**rng.uniform(-1.5, 1.5, 3)
    Kr = np.cumprod(kr / br)
    J_direct = steady(c_r, kr, br, kap_r, k5_r)[0]
    J_series = 1 / np.sum(1 / step_fluxes(c_r, kr, Kr, kap_r, k5_r))
    assert abs(J_direct / J_series - 1) < 1e-8
    assert abs(numerical_order(c_r, kr, br, kap_r, k5_r)
               - order_formula(c_r, kr, Kr, kap_r, k5_r)) < 1e-4

# --- Worked example: rough regime of Czochralski silicon near 450 C ---
T = 723.15
kT = const.k * T / const.e
site_density = 1e23
radius_nm = 0.5
radius = radius_nm * 1e-7
D1, D2, D3 = 3e-19, 1e-14, 1e-14
G = np.array([0.20, 0.85, 1.40])
kappa = 2e-3
c0 = 1e18
hour = 3600.0
t_end = 10 * hour

K = site_density**(1.0 - np.array([2, 3, 4])) * np.exp(G / kT)
k = 4 * np.pi * radius * np.array([D1, D2 + D1, D3 + D1])
k5 = 4 * np.pi * radius * D1
b = np.array([k[0] / K[0], k[1] * K[0] / K[1], k[2] * K[1] / K[2]])
k22 = 4 * np.pi * radius * D2

J, N = steady(c0, k, b, kappa, k5)
Ne = K * c0**np.array([2, 3, 4])
x = N / Ne
F = step_fluxes(c0, k, K, kappa, k5)
J_quasi = kappa * K[2] * c0**4
order = numerical_order(c0, k, b, kappa, k5)

# Limits: slow exit gives the fourth-power law, no dissociation gives order 2
J_slow = steady(c0, k, b, kappa * 1e-3, 0.0)[0]
assert abs(J_slow / (1e-3 * J_quasi) - 1) < 1e-3
assert abs(numerical_order(c0, k, b, kappa * 1e-3, 0.0) - 4) < 1e-3
order_irreversible = numerical_order(c0, k, np.zeros(3), kappa, 0.0)
assert abs(order_irreversible - 2) < 1e-5
order_fast_exit = numerical_order(c0, k, b, kappa * 1e6, 0.0)
order_extra_oxygen = numerical_order(c0, k, b, 0.0, k5)
assert abs(order_extra_oxygen - 5) < 1e-2
k5_mobile = 4 * np.pi * radius * (D3 + D1)
order_mobile = numerical_order(c0, k, b, kappa, k5_mobile)


# --- Test: build-up, lag and influence of clusters present at the start ---
def donors_linear(c, t, start=(0.0, 0.0, 0.0), reverse=0.0):
    state = np.array([k[0] * c**2, *start, 0.0])
    return (expm(generator(c, k, b, kappa, k5, reverse) * t) @ state)[4]


p = 1 - x
lag = np.sum(p * N) / J
D_linear = donors_linear(c0, t_end)
assert abs(D_linear / (J * (t_end - lag)) - 1) < 1e-5
start = np.array([3 * Ne[0], 0.5 * Ne[1], 2 * Ne[2]])
D_started = donors_linear(c0, t_end, start)
assert abs(D_started / (J * t_end + np.sum(p * (start - N))) - 1) < 1e-5

t_first = 0.3
D_first = donors_linear(c0, t_first)
assert abs(D_first / (np.prod(k) * kappa * c0**4 * t_first**4 / 24) - 1) < 0.02
order_first = np.log(D_first / donors_linear(c0 / 2, t_first)) / np.log(2)
assert abs(order_first - 4) < 0.02

# --- Test: reversal of donors to O4 ---
reverse = 0.02 / t_end
reverse_loss = 1 - donors_linear(c0, t_end, reverse=reverse) / D_linear
assert abs(reverse_loss / (x[2] * reverse * (t_end - lag) / 2) - 1) < 0.1
G_conversion_min = kT * np.log(kappa / reverse)


# --- Test: nonlinear rate equations with depletion and dimer coalescence ---
def integrate(c_start, kap, coalescence, times):
    back22 = coalescence * K[0]**2 / K[2]

    def rhs(_, y):
        c, n2, n3, n4, _d = y
        r2 = k[0] * c * c - b[0] * n2
        r3 = k[1] * c * n2 - b[1] * n3
        r4 = k[2] * c * n3 - b[2] * n4
        r22 = coalescence * n2 * n2 - back22 * n4
        grow = k5 * c * n4
        return [-2 * r2 - r3 - r4 - grow, r2 - r3 - 2 * r22, r3 - r4,
                r4 + r22 - kap * n4 - grow, kap * n4 + grow]

    sol = solve_ivp(rhs, (0, times[-1]), [c_start, 0, 0, 0, 0], method="Radau",
                    t_eval=times, rtol=1e-8, atol=1e3)
    assert sol.success
    return sol.y


long_time = 100 * hour
full = integrate(c0, kappa, k22, [t_end, long_time])
D_full = full[4, 0]
assert abs(D_full / (J * (t_end - lag)) - 1) < 0.02
half = integrate(c0 / 2, kappa, k22, [t_end])
rate_full = (kappa + k5 * full[0, 0]) * full[3, 0]
rate_half = (kappa + k5 * half[0, 0]) * half[3, 0]
order_full = np.log(rate_full / rate_half) / np.log(2)
J_half = steady(c0 / 2, k, b, kappa, k5)[0]
order_mean = np.log(J / J_half) / np.log(2)
assert abs(order_full - order_mean) < 0.03

# Rate drop by depletion: each donor removes four atoms, rate goes as c^order
rate_long = (kappa + k5 * full[0, 1]) * full[3, 1]
drop_long = 1 - rate_long / J
drop_rule = 16 * full[4, 1] / c0
assert abs(drop_long / drop_rule - 1) < 0.15  # rule is first order, order near 4

# Strong coalescence leaves the equilibrium O4 concentration unchanged
strong = integrate(c0, kappa / 100, 1000 * k22, [20 * hour])
assert abs(strong[3, 0] / (K[2] * strong[0, 0]**4) - 1) < 5e-3

# --- Partial measures of side effects ---
# Donor growth counts capture of single O atoms only, not of mobile clusters.
# Coalescence is a one-way flux relative to F4, not to the much smaller net J.
bound_fraction = np.sum(np.array([2, 3, 4]) * N) / c0
coalescence_share = k22 * N[0]**2 / F[2]
capture_fraction = k5 * c0 * t_end / 2
gap, mass = 1.0, 1.1
dos = 2 * (mass * const.m_e * const.k * T / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
n_i = dos * np.exp(-gap / (2 * kT))
fermi_shift = kT * np.arcsinh(2 * D_full / (2 * n_i))

print(f"Temperature: {T:.2f} K; kT: {kT:.5f} eV")
print(f"Oxygen site density: {site_density:.1e} cm^-3")
print(f"Capture radius: {radius_nm:.1f} nm")
print(f"Diffusivity O, O2, O3: {D1:.1e}, {D2:.1e}, {D3:.1e} cm^2/s")
print(f"Binding free energy O2, O3, O4: {G[0]:.2f}, {G[1]:.2f}, {G[2]:.2f} eV")
print(f"Conversion rate kappa: {kappa:.1e} 1/s")
print(f"Free oxygen c: {c0:.1e} cm^-3")
print(f"k2, k3, k4: {k[0]:.3e}, {k[1]:.3e}, {k[2]:.3e} cm^3/s")
print(f"k5 (O4 immobile): {k5:.3e} cm^3/s")
print(f"b2, b3, b4: {b[0]:.3e}, {b[1]:.3e}, {b[2]:.3e} 1/s")
print(f"K2: {K[0]:.3e} cm^3; K3: {K[1]:.3e} cm^6; K4: {K[2]:.3e} cm^9")
print(f"Equilibrium N2, N3, N4: {Ne[0]:.3e}, {Ne[1]:.3e}, {Ne[2]:.3e} cm^-3")
print(f"Fluxes F2, F3: {F[0]:.3e}, {F[1]:.3e} cm^-3/s")
print(f"Fluxes F4, F5: {F[2]:.3e}, {F[3]:.3e} cm^-3/s")
print(f"Quasi-equilibrium rate kappa K4 c^4: {J_quasi:.3e} cm^-3/s")
print(f"Full steady rate J: {J:.3e} cm^-3/s = {J * hour:.3e} cm^-3/h")
print(f"J/F2, J/F3, J/F4: {J/F[0]:.4f}, {J/F[1]:.4f}, {J/F[2]:.4f}")
print(f"x2, x3, x4: {x[0]:.4f}, {x[1]:.4f}, {x[2]:.4f}")
print("c (cm^-3), J (cm^-3/s), J/(kappa K4 c^4), local order:")
for c in (5e17, 7.5e17, 1e18):
    Jc = steady(c, k, b, kappa, k5)[0]
    print(f"  {c:.2e}  {Jc:.3e}  {Jc / (kappa * K[2] * c**4):.4f}"
          f"  {numerical_order(c, k, b, kappa, k5):.3f}")
print(f"Mean order, 5e17 to 1e18 cm^-3, steady formula: {order_mean:.3f}")
print(f"Same from nonlinear equations at 10 h: {order_full:.3f}")
print(f"Order without dissociation: {order_irreversible:.3f}")
print(f"Order with kappa a million times larger: {order_fast_exit:.3f}")
print(f"Order with exit only by O4+O: {order_extra_oxygen:.3f}")
print(f"Order if O4 is as mobile as O3: {order_mobile:.3f}")
print(f"Order of the first donors at {t_first:.1f} s: {order_first:.3f}")
print(f"Lag from pure monomers, constant capture coefficients: {lag:.0f} s = {lag / hour:.3f} h")
print(f"Donors after 10 h, J(t-lag): {J * (t_end - lag):.3e} cm^-3")
print(f"Donors after 10 h, nonlinear equations: {D_full:.3e} cm^-3")
print(f"Rate drop at 10 h from oxygen in donors alone, 16D/c: {100 * 16 * D_full / c0:.2f} %")
print(f"Rate drop at 100 h, computed without further growth of donors: {100 * drop_long:.2f} %")
print(f"Rate drop at 100 h, 16D/c: {100 * drop_rule:.2f} %")
print(f"Oxygen bound in O2, O3, O4: {100 * bound_fraction:.3f} % of c")
print(f"One-way dimer coalescence flux / forward flux F4: {100 * coalescence_share:.3f} %")
print(f"Donors capturing a single free O atom in 10 h: {100 * capture_fraction:.2f} %")
print(f"Donor loss by reversal at r = 0.02/(10 h): {100 * reverse_loss:.2f} %")
print(f"Conversion free energy for that r: {G_conversion_min:.3f} eV")
print(f"Rough gap: {gap:.1f} eV; rough DOS mass: {mass:.1f} m_e")
print(f"Intrinsic carrier density: {n_i:.2e} cm^-3")
print(f"Fermi-level shift by donors at 10 h: {1000 * fermi_shift:.2f} meV")
print(f"Lattice-sum N4 / mass-action N4, large size: {ratio_limit:.4f}")
print("OK")
```

Printed output:

```
Temperature: 723.15 K; kT: 0.06232 eV
Oxygen site density: 1.0e+23 cm^-3
Capture radius: 0.5 nm
Diffusivity O, O2, O3: 3.0e-19, 1.0e-14, 1.0e-14 cm^2/s
Binding free energy O2, O3, O4: 0.20, 0.85, 1.40 eV
Conversion rate kappa: 2.0e-03 1/s
Free oxygen c: 1.0e+18 cm^-3
k2, k3, k4: 1.885e-25, 6.283e-21, 6.283e-21 cm^3/s
k5 (O4 immobile): 1.885e-25 cm^3/s
b2, b3, b4: 7.611e-04, 1.854e-02, 9.229e-02 1/s
K2: 2.477e-22 cm^3; K3: 8.391e-41 cm^6; K4: 5.713e-60 cm^9
Equilibrium N2, N3, N4: 2.477e+14, 8.391e+13, 5.713e+12 cm^-3
Fluxes F2, F3: 1.885e+11, 1.556e+12 cm^-3/s
Fluxes F4, F5: 5.272e+11, 1.143e+10 cm^-3/s
Quasi-equilibrium rate kappa K4 c^4: 1.143e+10 cm^-3/s
Full steady rate J: 1.049e+10 cm^-3/s = 3.775e+13 cm^-3/h
J/F2, J/F3, J/F4: 0.0556, 0.0067, 0.0199
x2, x3, x4: 0.9444, 0.9376, 0.9177
c (cm^-3), J (cm^-3/s), J/(kappa K4 c^4), local order:
  5.00e+17  6.864e+08  0.9611  3.967
  7.50e+17  3.407e+09  0.9423  3.931
  1.00e+18  1.049e+10  0.9178  3.882
Mean order, 5e17 to 1e18 cm^-3, steady formula: 3.933
Same from nonlinear equations at 10 h: 3.925
Order without dissociation: 2.000
Order with kappa a million times larger: 2.566
Order with exit only by O4+O: 5.000
Order if O4 is as mobile as O3: 4.165
Order of the first donors at 0.3 s: 4.000
Lag from pure monomers, constant capture coefficients: 1750 s = 0.486 h
Donors after 10 h, J(t-lag): 3.592e+14 cm^-3
Donors after 10 h, nonlinear equations: 3.573e+14 cm^-3
Rate drop at 10 h from oxygen in donors alone, 16D/c: 0.57 %
Rate drop at 100 h, computed without further growth of donors: 5.78 %
Rate drop at 100 h, 16D/c: 5.83 %
Oxygen bound in O2, O3, O4: 0.072 % of c
One-way dimer coalescence flux / forward flux F4: 0.065 %
Donors capturing a single free O atom in 10 h: 0.34 %
Donor loss by reversal at r = 0.02/(10 h): 0.88 %
Conversion free energy for that r: 0.510 eV
Rough gap: 1.0 eV; rough DOS mass: 1.1 m_e
Intrinsic carrier density: 3.55e+16 cm^-3
Fermi-level shift by donors at 10 h: 0.63 meV
Lattice-sum N4 / mass-action N4, large size: 1.0003
OK
```
